**Midgap decay constant of a cation-anion chain**

The program tests $\kappa=b^{-1}\sinh^{-1}(D/2t)$, where $\pm D$ are the onsite energies, $t$ is the size of the nearest-neighbour hopping, $b$ is the atomic spacing and $\kappa$ is the amplitude decay constant at midgap. It asserts that this formula and its extension to other gap energies agree with transfer-matrix eigenvalues, and that the bands agree with diagonalization of a ring. Further assertions compare the finite-film Green function with matrix inversion, and the defect level, its envelope, the decay of its width with film length and its integrated transmission with numerical results. The field exponent is compared with transmission through films of two lengths, within 3%. For $D=2.8$ eV, $t=1.5$ eV and $b=0.21$ nm, the output gives $\kappa=3.97\ \text{nm}^{-1}$ and a decay length of 0.252 nm. It also shows that a 3 MV/cm field or a central midgap trap changes the ideal low-field result by many decades. The parameters are round model values, not a computed band structure of hafnia.

## Check in Python

```python
"""Midgap decay in a cation-anion chain.

Result under test: kappa = asinh(D / (2 t)) / b at E = 0.
D: onsite energies are +D (cation) and -D (anion), in eV
t: size of the uniform nearest-neighbour hopping, matrix element -t, in eV
b: distance between neighbouring atoms, in nm (the period is 2 b)
kappa: amplitude decay constant, in 1/nm; density decays with 2 kappa
E: energy measured from midgap, in eV
The parameters are round values in the rough regime of a hafnia film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

D, t, b = 2.8, 1.5, 0.21
n_film = 48
contact_width = 2.0
level_offset = 0.8
e = const.e
hbar2_over_me = const.hbar**2 / const.m_e / e * 1e18      # eV nm^2
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9         # eV nm
k_boltzmann = const.k / e                               # eV / K
LN10 = np.log(10)


def decay_formula(energy, d=D, hop=t):
    """Decay per atom inside the gap (dimensionless)."""
    return np.arcsinh(np.sqrt(d**2 - energy**2) / (2 * hop))


def decay_transfer(energy, d=D, hop1=t, hop2=t):
    """Decay per atom from the eigenvalues of the site recursion."""
    cation = np.array([[(d - energy) / hop1, -hop2 / hop1], [1, 0]])
    anion = np.array([[(-d - energy) / hop2, -hop1 / hop2], [1, 0]])
    return 0.5 * np.log(np.max(np.abs(np.linalg.eigvals(anion @ cation))))


def chain(n, drop=0.0):
    """Open chain, cation first; drop is the total potential drop in eV."""
    site = np.arange(n)
    onsite = D * (-1.0)**site - drop * (site + 0.5) / n
    return np.diag(onsite) - t * (np.eye(n, k=1) + np.eye(n, k=-1))


def with_contacts(h):
    h = h.astype(complex)
    h[0, 0] -= 0.5j * contact_width
    h[-1, -1] -= 0.5j * contact_width
    return h


def log_transmission(h, energy):
    """ln T, using the corner cofactor of a tridiagonal matrix."""
    n = len(h)
    log_det = np.linalg.slogdet(energy * np.eye(n) - with_contacts(h))[1]
    return 2 * (np.log(contact_width) + (n - 1) * np.log(t) - log_det)


x = np.arcsinh(D / (2 * t))
kappa = x / b

# Bands: real-space ring against the dispersion relation.
ring = chain(24)
ring[0, -1] = ring[-1, 0] = -t
phase = np.pi * np.arange(12) / 12
upper = np.sqrt(D**2 + 4 * t**2 * np.cos(phase)**2)
assert np.allclose(np.linalg.eigvalsh(ring),
                   np.sort(np.concatenate([-upper, upper])), atol=1e-10)

# Decay throughout the gap, and its maximum at midgap.
energies = np.linspace(-2.7, 2.7, 109)
numeric_decay = np.array([decay_transfer(en) for en in energies])
assert np.allclose(numeric_decay, decay_formula(energies), atol=1e-10)
assert abs(energies[np.argmax(numeric_decay)]) < 1e-12
assert abs(decay_transfer(0.0) - x) < 1e-12

# End-to-end Green function of finite films, by matrix inversion.
for n in range(1, 13):
    growth = np.cosh((n + 1) * x) if n % 2 == 0 else np.sinh((n + 1) * x)
    corner = abs(np.linalg.inv(chain(n))[0, -1])
    assert np.isclose(corner, np.cosh(x) / (t * growth), rtol=1e-9)

# Transmission: cofactor method against inversion, then decay with length.
green = np.linalg.inv(-with_contacts(chain(8)))
assert np.isclose(np.exp(log_transmission(chain(8), 0.0)),
                  contact_width**2 * abs(green[0, -1])**2, rtol=1e-9)
log_t_mid = log_transmission(chain(n_film), 0.0)
log_t_longer = log_transmission(chain(n_film + 2), 0.0)
assert abs(log_t_longer - log_t_mid + 4 * x) < 1e-9

# Band-edge mass from the curvature of the diagonalized Bloch matrix.


def conduction_energy(q_times_b):
    coupling = -2 * t * np.cos(np.pi / 2 + q_times_b)
    return np.linalg.eigvalsh([[D, coupling], [coupling, -D]])[1]


step = 1e-3
curvature = (conduction_energy(step) - 2 * conduction_energy(0.0)
             + conduction_energy(-step)) / step**2 * b**2
mass = hbar2_over_me * D / (4 * t**2 * b**2)
assert np.isclose(hbar2_over_me / curvature, mass, rtol=1e-4)
kappa_parabolic = np.sqrt(2 * mass * D / hbar2_over_me)
assert np.isclose(kappa_parabolic * b, D / (np.sqrt(2) * t), rtol=1e-12)
kappa_linear = D / (2 * t * b)
small_d = 0.02 * t
assert np.isclose(decay_transfer(0.0, d=small_d), small_d / (2 * t), rtol=1e-4)

# Midgap defect on an anion site: onsite energy and envelope.


def defect_chain(n, defect_energy):
    h = chain(n)
    h[n // 2, n // 2] = defect_energy
    return h


n_defect, center = 43, 21
defect_onsite = brentq(
    lambda v: np.linalg.eigvalsh(defect_chain(n_defect, v))[center - 1],
    -D, D, xtol=1e-13)
assert abs(defect_onsite - 2 * t * np.exp(-x)) < 1e-9
states = np.linalg.eigh(defect_chain(n_defect, defect_onsite))[1]
bound = np.abs(states[:, center - 1])
assert np.allclose(np.log(bound[center:center + 8]
                          / bound[center + 1:center + 9]), x, atol=1e-6)
assert np.allclose(np.log(bound[center - 7:center + 1]
                          / bound[center - 8:center]), x, atol=1e-6)

# Width of the trap level and its energy-integrated transmission.


def trap_level(n):
    values = np.linalg.eigvals(with_contacts(defect_chain(n, defect_onsite)))
    level = values[np.argmin(np.abs(values))]
    return level.real, -2 * level.imag


trap_center, width_15 = trap_level(15)
width_19 = trap_level(19)[1]
assert abs(np.log(width_15 / width_19) / 4 - x) < 1e-3
n_angles = 400
angles = -np.pi / 2 + np.pi * (np.arange(n_angles) + 0.5) / n_angles
trap_h = defect_chain(15, defect_onsite)
area = sum(np.exp(log_transmission(trap_h, trap_center
                                   + 0.5 * width_15 * np.tan(a)))
           * 0.5 * width_15 / np.cos(a)**2 for a in angles) * np.pi / n_angles
assert np.isclose(area, np.pi * width_15 / 2, rtol=0.01)
n_trap = 47
width_film = width_19 * np.exp(-x * (n_trap - 19))
trap_area = np.pi * width_film / 2
direct_area = (np.exp(log_transmission(chain(n_trap), 0.0))
               * k_boltzmann * 300)

# Tunnelling exponent in a field, up to the turning point if there is one.


def field_exponent(energy, drop):
    end = 1.0 if drop == 0 else min(1.0, (D - energy) / drop)
    integral = quad(lambda u: np.arcsinh(np.sqrt(max(
        D**2 - (energy + drop * u)**2, 0.0)) / (2 * t)), 0, end)[0]
    return 2 * n_film * integral


length = n_film * b
fields = [1.0, 3.0]                                     # MV/cm
drops = [0.1 * field * length for field in fields]      # 1 MV/cm = 0.1 V/nm
# Averaging over energy and comparing two lengths removes most of the
# contact factors; interference beyond the turning point leaves up to 3 %.
window = np.linspace(level_offset - 0.1, level_offset + 0.1, 21)
for drop in drops:
    short = np.mean([log_transmission(chain(n_film, drop), en)
                     for en in window])
    long = np.mean([log_transmission(chain(4 * n_film, drop), en)
                    for en in window])
    assert np.isclose((short - long) / 3,
                      field_exponent(level_offset, drop), rtol=0.03)

# Alternating bonds, as produced by a polar displacement.
alternation = 0.1
hop_a, hop_b = t * (1 + alternation), t * (1 - alternation)
x_alternating = 0.5 * np.arccosh((D**2 + hop_a**2 + hop_b**2)
                                / (2 * hop_a * hop_b))
assert abs(decay_transfer(0.0, hop1=hop_a, hop2=hop_b) - x_alternating) < 1e-10

# Cation-cation hopping, tested by inversion of finite chains.
second_hop = 0.1


def second_neighbour_corner(n, hop):
    h = chain(n)
    for i in range(0, n - 2, 2):
        h[i, i + 2] = h[i + 2, i] = -hop
    return abs(np.linalg.inv(h)[0, -1])


x_second = []
for hop in (second_hop, -second_hop):
    value = 0.5 * np.arccosh((D**2 + 2 * t**2) / (2 * t**2 - 2 * hop * D))
    slope = np.log(second_neighbour_corner(16, hop)
                   / second_neighbour_corner(20, hop)) / 4
    assert abs(slope - value) < 1e-6
    x_second.append(value)

# Image-force lowering at the larger field.
optical_permittivity = 4.0
field_v_nm = 0.1 * fields[1]
lowering = np.sqrt(coulomb * field_v_nm / optical_permittivity)
barrier_top = minimize_scalar(
    lambda z: coulomb / (4 * optical_permittivity * z) + field_v_nm * z,
    bounds=(0.05, 10), method="bounded", options={"xatol": 1e-9})
assert np.isclose(barrier_top.fun, lowering, rtol=1e-8)

print(f"D = {D:.2f} eV, gap 2D = {2 * D:.2f} eV")
print(f"t = {t:.2f} eV, b = {b:.3f} nm")
print(f"Conduction band top = {np.sqrt(D**2 + 4 * t**2):.3f} eV")
print(f"D/(2t) = {D / (2 * t):.4f}")
print(f"kappa b = {x:.4f}")
print(f"kappa (amplitude) = {kappa:.3f} 1/nm")
print(f"2 kappa (density) = {2 * kappa:.3f} 1/nm")
print(f"Amplitude decay length = {1 / kappa:.4f} nm")
print(f"Amplitude factor per atom = {np.exp(-x):.4f}")
print(f"Density factor per atom = {np.exp(-2 * x):.4f}")
print(f"Transfer-matrix kappa b = {decay_transfer(0.0):.4f}")
print(f"Band-edge mass = {mass:.3f} electron masses")
print(f"Linear two-band kappa = {kappa_linear:.3f} 1/nm")
print(f"  its error = {100 * (kappa_linear / kappa - 1):.1f} %")
print(f"One-band parabolic kappa = {kappa_parabolic:.3f} 1/nm")
print(f"  its error = {100 * (kappa_parabolic / kappa - 1):.1f} %")
print(f"Film: {n_film} atoms, N b = {length:.2f} nm")
print(f"Contact width = {contact_width:.2f} eV")
print(f"Midgap log10 exp(-2 kappa N b) = {-2 * x * n_film / LN10:.2f}")
print(f"Midgap log10 T with contacts = {log_t_mid / LN10:.2f}")
print(f"Electrode level above midgap = {level_offset:.2f} eV")
print(f"Barrier to conduction band = {D - level_offset:.2f} eV")
print(f"kappa at that level = {decay_formula(level_offset) / b:.3f} 1/nm")
print("log10 T there, no field = "
      f"{log_transmission(chain(n_film), level_offset) / LN10:.2f}")
print("Field that brings band edge to far contact = "
      f"{10 * (D - level_offset) / length:.2f} MV/cm")
print("log10 of exponential factor at electrode level, no field = "
      f"{-field_exponent(level_offset, 0.0) / LN10:.2f}")
for field, drop in zip(fields, drops):
    print(f"Field {field:.1f} MV/cm: drop = {drop:.3f} V")
    print("  log10 of exponential factor = "
          f"{-field_exponent(level_offset, drop) / LN10:.2f}")
print(f"Turning point at 3 MV/cm = {(D - level_offset) / field_v_nm:.2f} nm")
for temperature in (300, 358):
    boltzmann = -(D - level_offset) / (k_boltzmann * temperature) / LN10
    print(f"log10 Boltzmann factor, {temperature} K = {boltzmann:.2f}")
print(f"Optical permittivity (rough) = {optical_permittivity:.1f}")
print(f"Image-force lowering at 3 MV/cm = {lowering:.3f} eV")
print(f"Midgap defect onsite energy = {defect_onsite:.3f} eV")
print(f"Trap film: {n_trap} atoms, trap at center")
print(f"Trap level width (scaled from 19 atoms) = {width_film:.2e} eV")
print(f"Trap integrated transmission = {trap_area:.2e} eV")
print(f"Direct T times kT at 300 K = {direct_area:.2e} eV")
print(f"log10 ratio trap/direct = {np.log10(trap_area / direct_area):.1f}")
print(f"Bond alternation = {100 * alternation:.0f} % of t")
print(f"  change of kappa = {100 * (x_alternating / x - 1):.2f} %")
for hop, value in zip((second_hop, -second_hop), x_second):
    print(f"Cation-cation tc = {hop:+.2f} eV: kappa change = "
          f"{100 * (value / x - 1):+.1f} %")
print("every check passed")
```

Output:

```
D = 2.80 eV, gap 2D = 5.60 eV
t = 1.50 eV, b = 0.210 nm
Conduction band top = 4.104 eV
D/(2t) = 0.9333
kappa b = 0.8334
kappa (amplitude) = 3.969 1/nm
2 kappa (density) = 7.938 1/nm
Amplitude decay length = 0.2520 nm
Amplitude factor per atom = 0.4346
Density factor per atom = 0.1888
Transfer-matrix kappa b = 0.8334
Band-edge mass = 0.538 electron masses
Linear two-band kappa = 4.444 1/nm
  its error = 12.0 %
One-band parabolic kappa = 6.285 1/nm
  its error = 58.4 %
Film: 48 atoms, N b = 10.08 nm
Contact width = 2.00 eV
Midgap log10 exp(-2 kappa N b) = -34.75
Midgap log10 T with contacts = -34.42
Electrode level above midgap = 0.80 eV
Barrier to conduction band = 2.00 eV
kappa at that level = 3.832 1/nm
log10 T there, no field = -33.23
Field that brings band edge to far contact = 1.98 MV/cm
log10 of exponential factor at electrode level, no field = -33.55
Field 1.0 MV/cm: drop = 1.008 V
  log10 of exponential factor = -31.13
Field 3.0 MV/cm: drop = 3.024 V
  log10 of exponential factor = -16.83
Turning point at 3 MV/cm = 6.67 nm
log10 Boltzmann factor, 300 K = -33.60
log10 Boltzmann factor, 358 K = -28.16
Optical permittivity (rough) = 4.0
Image-force lowering at 3 MV/cm = 0.329 eV
Midgap defect onsite energy = 1.304 eV
Trap film: 47 atoms, trap at center
Trap level width (scaled from 19 atoms) = 7.97e-17 eV
Trap integrated transmission = 1.25e-16 eV
Direct T times kT at 300 K = 5.23e-36 eV
log10 ratio trap/direct = 19.4
Bond alternation = 10 % of t
  change of kappa = 0.88 %
Cation-cation tc = +0.10 eV: kappa change = +8.5 %
Cation-cation tc = -0.10 eV: kappa change = -7.6 %
every check passed
```
